# Smearing of occupations in metals: entropy, order of error, occupation range: test program

```python
# Generalized entropy of smearing schemes. x=(mu-eps)/sigma, d(x)=broadened delta function,
# f(x)=int_{-inf}^x d (occupation per spin orbital), M_k=int x^k d, S=sum s (units of k_B).
# Under test: s(x)=-int_{-inf}^x t d(t) dt makes F=E-sigma*S stationary (dF/dsigma=-S,
# Hellmann-Feynman for F); closed forms for Fermi-Dirac (FD), Gaussian (G),
# Methfessel-Paxton (MP N), Marzari-Vanderbilt (MV); for a smooth density of states g,
# F-E0 = -(-sigma)^p M_p g^(p-2)(E_F)/p! to leading order if g^(p-2)(E_F) is nonzero,
# p = order of the first nonzero moment with p >= 2;
# E0 ~ ((p-1)F+E)/p; M_2 = int s = -2 int x (f-theta); ranges of f and s.
import numpy as np
from math import factorial, pi, sqrt, ceil, log2
from scipy.special import erfc, erfinv, expit, xlogy, eval_hermite as H
from scipy.optimize import root, fsolve, brentq, minimize_scalar
from scipy.constants import hbar, m_e, k as kB, e as qe

GX, GW = np.polynomial.legendre.leggauss(16)
def nodes(a, b):  # composite Gauss-Legendre rule
    edges = np.linspace(a, b, max(1, ceil(2*(b - a))) + 1)
    h = 0.5*np.diff(edges)[:, None]
    c = 0.5*(edges[1:] + edges[:-1])[:, None]
    return (c + h*GX).ravel(), (h*GW).ravel()
def split(lo, hi):  # rule with a break at x=0, and the step function
    a, wa = nodes(lo, 0.0); b, wb = nodes(0.0, hi)
    return np.r_[a, b], np.r_[wa, wb], np.r_[0*a, 1 + 0*b]

def mp_scheme(N):
    A = [(-1)**n/(factorial(n)*4**n*sqrt(pi)) for n in range(N + 1)]
    d = lambda x: sum(A[n]*H(2*n, x) for n in range(N + 1))*np.exp(-x*x)
    f = lambda x: 0.5*erfc(-x) - sum(A[n]*H(2*n - 1, x) for n in range(1, N + 1))*np.exp(-x*x)
    s = lambda x: 0.5*A[N]*H(2*N, x)*np.exp(-x*x)
    Mp = (-1)**N*factorial(2*N + 2)/(4**(N + 1)*factorial(N + 1))
    return d, f, s, 2*N + 2, Mp, 9.0
c0 = 1/sqrt(2)
SCH = {  # name: d, f, s, p, M_p (closed form), integration cutoff
    "FD": (lambda x: expit(x)*expit(-x), expit,
           lambda x: -xlogy(expit(x), expit(x)) - xlogy(expit(-x), expit(-x)), 2, pi**2/3, 45.0),
    "G": mp_scheme(0), "MP1": mp_scheme(1), "MP2": mp_scheme(2),
    "MV": (lambda x: (2 - sqrt(2)*x)*np.exp(-(x - c0)**2)/sqrt(pi),
           lambda x: 0.5*erfc(c0 - x) + np.exp(-(x - c0)**2)/sqrt(2*pi),
           lambda x: -(x - c0)*np.exp(-(x - c0)**2)/sqrt(2*pi), 3, -c0, 9.0)}

# closed forms, moments and sum rules against quadrature of d
print("moments by quadrature (dimensionless): M2 M3 M4 M6")
for name, (d, f, s, p, Mp, X) in list(SCH.items()) + [("MP3", mp_scheme(3))]:
    for x0 in (-2.3, -0.4, 0.7, 1.9):
        t, w = nodes(-X, x0)
        assert abs(w @ d(t) - f(x0)) < 1e-12 and abs(-w @ (t*d(t)) - s(x0)) < 1e-12
    t, w, th = split(-X, X)
    M = [w @ (t**j*d(t)) for j in range(9)]
    assert abs(M[0] - 1) < 1e-12 and all(abs(M[j]) < 1e-10 for j in range(1, p))
    assert abs(M[p] - Mp) < 1e-10
    assert abs(w @ s(t) - M[2]) < 1e-11 and abs(-2*w @ (t*(f(t) - th)) - M[2]) < 1e-11
    if name == "MV":
        assert abs(M[4] + 1.5) < 1e-11
    a = lambda y: -1.6*f(y) - s(y)   # one-level functional, stationary at y=1.6
    h = 1e-3
    assert abs(a(1.6 + h) - a(1.6 - h))/(2*h) < 1e-6
    curv = (a(1.6 + h) - 2*a(1.6) + a(1.6 - h))/h**2
    assert abs(curv - d(1.6)) < 1e-5
    if name in SCH:
        assert (curv > 0) == (p == 2)
        print(f" {name}: " + " ".join(f"{round(M[j], 6) + 0.0:.6f}" for j in (2, 3, 4, 6)))
# direct minimisation over the occupation returns f(x) for the monotonic schemes
for name, sf in (("G", lambda o: np.exp(-erfinv(2*o - 1)**2)/(2*sqrt(pi))),
                 ("FD", lambda o: -o*np.log(o) - (1 - o)*np.log(1 - o))):
    for x0 in (-1.0, 0.3, 1.2):
        r = minimize_scalar(lambda o: -x0*o - sf(o), bounds=(1e-9, 1 - 1e-9),
                            method="bounded", options={"xatol": 1e-12})
        assert abs(r.x - SCH[name][1](x0)) < 1e-6
# MV parameters from M1=M2=0 for (1+b u) exp(-u^2)/sqrt(pi), u=x-c
tq, wq = nodes(-10, 10)
def mv_cond(v):
    dd = (1 + v[0]*(tq - v[1]))*np.exp(-(tq - v[1])**2)/sqrt(pi)
    return [wq @ (tq*dd), wq @ (tq**2*dd)]
for sgn in (1, -1):
    b, c = fsolve(mv_cond, [-sgn, sgn], xtol=1e-12)
    assert abs(c - sgn*c0) < 1e-8 and abs(b + sgn*sqrt(2)) < 1e-8
print(f"MV conditions solved: |b|={abs(b):.6f}, |c|={abs(c):.6f}, opposite signs")

print("ranges by grid search: f_min f_max x(f_max) s_min s_max")
peak = {"MP1": sqrt(1.5), "MP2": sqrt((5 - sqrt(10))/2), "MV": sqrt(2)}
for name, (d, f, s, p, Mp, X) in SCH.items():
    xg = np.linspace(-X, X, 400001); fg, sg_ = f(xg), s(xg)
    assert (fg.min() >= 0 and fg.max() <= 1) == (p == 2)
    where = "inf"
    if name in peak:
        assert abs(xg[fg.argmax()] - peak[name]) < 1e-4 and abs(fg.max() - f(peak[name])) < 1e-8
        assert abs(sg_.min() - s(peak[name])) < 1e-8
        where = f"{xg[fg.argmax()]:.4f}"
    assert abs(sg_.max() - s(0.0)) < 1e-8
    if name == "MV":
        assert fg.min() >= 0
    if name in ("MP1", "MP2"):
        assert abs(fg.min() + fg.max() - 1) < 1e-8
    print(f" {name}: {fg.min():.5f} {fg.max():.5f} {where} {sg_.min():.5f} {sg_.max():.5f}")

# free-electron gas per electron, energies in E_F, g=1.5 sqrt(eps); the sharp-step part is exact
def gas(name, sg):
    d, f, s, p, Mp, X = SCH[name]
    dm = 0.0
    for _ in range(14):
        x, w, th = split(-X, min(X, (1 + dm)/sg))
        eps = 1 + dm - sg*x
        wg = sg*w*1.5*np.sqrt(np.maximum(eps, 0))
        dN = wg @ (f(x) - th)
        old, dm = dm, np.expm1(np.log1p(-dN)*2/3)
    assert abs(dm - old) < 1e-15
    dE = 0.6*np.expm1(2.5*np.log1p(old)) + wg @ (eps*(f(x) - th))
    S = wg @ s(x)
    return old, S, dE, dE - sg*S
gder = lambda m: 1.5*np.prod([0.5 - j for j in range(m)])
n, sigma = 1.0e29, 5.0e-20
kF = (3*pi**2*n)**(1/3); EF = (hbar*kF)**2/(2*m_e); sg = sigma/EF
print(f"gas: n={n:.2e} m^-3, sigma={sigma:.2e} J = {sigma/qe:.4f} eV")
print(f" k_F={kF:.5e} 1/m, E_F={EF:.5e} J, E0/N={0.6*EF:.5e} J")
print(f" sigma/E_F={sg:.6f}, sigma/k_B={sigma/kB:.1f} K")
print(f" per electron: g={gder(0)/EF:.5e} J^-1, g'={gder(1)/EF**2:.5e} J^-2")
print(f" g''={gder(2)/EF**3:.5e} J^-3, g''''={gder(4)/EF**5:.5e} J^-5")
for name, (d, f, s, p, Mp, X) in SCH.items():
    dm, S, dE, dF = gas(name, sg); _, _, dE2, dF2 = gas(name, sg/2)
    lead = -(-sg)**p*Mp*gder(p - 2)/factorial(p)
    dm_lead = -(-sg)**p*Mp*gder(p - 1)/factorial(p)/gder(0)
    # tolerances allow for the next order: relative O(sigma/E_F) for MV, its square otherwise
    assert abs(dF/lead - 1) < 0.02 and abs(dE/((1 - p)*lead) - 1) < 0.03
    assert abs(dm/dm_lead - 1) < 0.05
    order = log2(dF/dF2); assert abs(order - p) < 0.02
    ex, ex2 = ((p - 1)*dF + dE)/p, ((p - 1)*dF2 + dE2)/p
    assert abs(ex) < abs(dF)/20
    print(f" {name}: mu-E_F={dm*EF:.4e} J (leading {dm_lead*EF:.4e} J), S/N={S:.4e} k_B")
    print(f"  E-E0={dE*EF:.4e} J, F-E0={dF*EF:.4e} J = {dF*EF/qe*1e3:.4e} meV")
    tail = ""
    if name != "MP2":  # its residual at sigma/2 is at rounding level
        oe = log2(ex/ex2); assert abs(oe - {2: 4, 3: 4, 4: 6}[p]) < 0.1
        tail = f" (order {oe:.3f})"
    print(f"  leading={lead*EF:.4e} J, order={order:.3f}, extrap. error={ex*EF:.3e} J{tail}")
    if p == 2:  # next term: fourth moment plus dN^2/(2g)
        M4 = 7*pi**4/15 if name == "FD" else 0.75
        nxt = sg**4*(-M4*gder(2)/24 + (Mp*gder(1)/2)**2/(2*gder(0)))
        assert abs((dF - lead)/nxt - 1) < 0.03
    if name == "MV":
        assert abs(dF/(lead + sg**4*gder(2)/16) - 1) < 1e-3
    if name == "MP1":
        wrong = (2*dF + dE)/3/dF; assert abs(wrong + 1/3) < 0.01
        print(f"  weight (2F+E)/3 leaves fraction {wrong:.4f} of F-E0")

# kinked density of states g=1+|eps| (dimensionless), mu=0 by symmetry: MP1 drops to order 3
d, f, s, p, Mp, X = SCH["MP1"]; x, w, th = split(-X, X)
for q in (0.1, 0.05):
    wg = q*w*(1 + q*abs(x))
    assert abs(wg @ (f(x) - th)) < 1e-14
    coef = (wg @ (-q*x*(f(x) - th)) - q*wg @ s(x))/q**3
    assert abs(coef - 1/(12*sqrt(pi))) < 1e-9
print(f"kinked DOS, MP1: (F-E0)/sigma^3 = {coef:.6f} (dimensionless)")

# two levels at -2 sigma and +2 sigma with one electron: roots of N(mu)=1
mg = np.linspace(-4.001, 4.0, 4000)
for name, count in (("G", 1), ("MP1", 3), ("MV", 1)):
    f = SCH[name][1]; hfun = lambda m: f(m + 2) + f(m - 2) - 1
    v = hfun(mg)
    roots = [brentq(hfun, mg[i], mg[i + 1]) for i in np.where(v[1:]*v[:-1] < 0)[0]]
    assert len(roots) == count
    if name == "MV":
        assert roots[0] < -0.5
    print(f"two levels, {name}: mu/sigma = " + " ".join(f"{round(r, 4) + 0.0:.4f}" for r in roots))

# self-consistent chain, energies in 1e-19 J: E=Tr(rho h)+(U/4) sum n_i^2, two spins
L, Ne, U, v0, t0, s0, unit = 8, 7.0, 1.0, 0.5, 1.0, 0.6, 1e-19
bond = -(np.eye(L, k=1) + np.eye(L, k=-1)); site = np.diag([v0] + [0.0]*(L - 1))
def chain(name, t, sm, start):
    d, f, s = SCH[name][:3]
    def state(v):
        ev, C = np.linalg.eigh(t*bond + site + np.diag(U*v[:L]/2))
        x = (v[L] - ev)/sm
        return (C*(2*f(x))) @ C.T, 2*s(x).sum()
    def resid(v):
        nout = np.diag(state(v)[0]); return np.r_[nout - v[:L], nout.sum() - Ne]
    v = root(resid, start, method="hybr", options={"xtol": 1e-13}).x
    assert np.abs(resid(v)).max() < 1e-10
    rho, S = state(v); nn = np.diag(rho)
    E = np.sum(rho*(t*bond + site)) + U/4*nn @ nn - v[L]*(nn.sum() - Ne)
    return E, E - sm*S, S, np.sum(rho*bond), v
print(f"chain: {L} sites, N={Ne:.0f}, t={t0*unit:.1e} J, U={U*unit:.1e} J,")
print(f" first-site shift={v0*unit:.1e} J, sigma={s0*unit:.1e} J; dimensionless columns:")
print(" S/k_B  -dF/dsigma  <dh/dt>  dF/dt  dE/dt")
start = chain("G", t0, s0, np.r_[np.full(L, Ne/L), 0.1])[4]; h = 1e-4
for name in SCH:
    E, F, S, hf, v = chain(name, t0, s0, start)
    dFs = (chain(name, t0, s0 + h, v)[1] - chain(name, t0, s0 - h, v)[1])/(2*h)
    up, dn = chain(name, t0 + h, s0, v), chain(name, t0 - h, s0, v)
    dFt, dEt = (up[1] - dn[1])/(2*h), (up[0] - dn[0])/(2*h)
    assert abs(dFs + S) < 3e-7 and abs(dFt - hf) < 3e-7 and abs(dEt - hf) > 1e-5
    print(f" {name}: {S:.6f} {-dFs:.6f} {hf:.6f} {dFt:.6f} {dEt:.6f}")
print("every check passed")
```

Output:

```
moments by quadrature (dimensionless): M2 M3 M4 M6
 FD: 3.289868 0.000000 45.457576 1419.193571
 G: 0.500000 0.000000 0.750000 1.875000
 MP1: 0.000000 0.000000 -0.750000 -3.750000
 MP2: 0.000000 0.000000 0.000000 1.875000
 MV: 0.000000 -0.707107 -1.500000 -10.000000
MV conditions solved: |b|=1.414214, |c|=0.707107, opposite signs
ranges by grid search: f_min f_max x(f_max) s_min s_max
 FD: 0.00000 1.00000 inf 0.00000 0.69315
 G: 0.00000 1.00000 inf 0.00000 0.28209
 MP1: -0.03546 1.03546 1.2248 -0.06294 0.14105
 MP2: -0.05162 1.05162 0.9586 -0.06541 0.10579
 MV: 0.00000 1.08332 1.4142 -0.17110 0.17110
gas: n=1.00e+29 m^-3, sigma=5.00e-20 J = 0.3121 eV
 k_F=1.43595e+10 1/m, E_F=1.25868e-18 J, E0/N=7.55206e-19 J
 sigma/E_F=0.039724, sigma/k_B=3621.5 K
 per electron: g=1.19173e+18 J^-1, g'=4.73405e+35 J^-2
 g''=-1.88057e+53 J^-3, g''''=-4.45136e+89 J^-5
 FD: mu-E_F=-1.6375e-21 J (leading -1.6336e-21 J), S/N=1.9572e-01 k_B
  E-E0=4.8892e-21 J, F-E0=-4.8970e-21 J = -3.0564e+01 meV
  leading=-4.9008e-21 J, order=1.999, extrap. error=-3.857e-24 J (order 4.011)
 G: mu-E_F=-2.4835e-22 J (leading -2.4828e-22 J), S/N=2.9787e-02 k_B
  E-E0=7.4461e-22 J, F-E0=-7.4476e-22 J = -4.6484e+00 meV
  leading=-7.4483e-22 J, order=2.000, extrap. error=-7.353e-26 J (order 4.001)
 MP1: mu-E_F=3.6815e-26 J (leading 3.6730e-26 J), S/N=2.9427e-06 k_B
  E-E0=1.1037e-25 J, F-E0=-3.6766e-26 J = -2.2948e-04 meV
  leading=-3.6730e-26 J, order=4.001, extrap. error=1.820e-29 J (order 6.005)
  weight (2F+E)/3 leaves fraction -0.3340 of F-E0
 MP2: mu-E_F=-4.2575e-29 J (leading -4.2263e-29 J), S/N=-2.1871e-09 k_B
  E-E0=-9.1158e-29 J, F-E0=1.8198e-29 J = 1.1358e-07 meV
  leading=1.8113e-29 J, order=6.005, extrap. error=-2.845e-32 J
 MV: mu-E_F=2.4025e-24 J (leading 2.3246e-24 J), S/N=4.2457e-04 k_B
  E-E0=1.4179e-23 J, F-E0=-7.0500e-24 J = -4.4002e-02 meV
  leading=-6.9739e-24 J, order=3.008, extrap. error=2.624e-26 J (order 4.050)
kinked DOS, MP1: (F-E0)/sigma^3 = 0.047016 (dimensionless)
two levels, G: mu/sigma = 0.0000
two levels, MP1: mu/sigma = -1.1579 0.0000 1.1579
two levels, MV: mu/sigma = -1.0789
chain: 8 sites, N=7, t=1.0e-19 J, U=1.0e-19 J,
 first-site shift=5.0e-20 J, sigma=6.0e-20 J; dimensionless columns:
 S/k_B  -dF/dsigma  <dh/dt>  dF/dt  dE/dt
 FD: 6.027592 6.027592 -7.474613 -7.474613 -10.435772
 G: 0.892343 0.892343 -8.981938 -8.981938 -9.522685
 MP1: -0.012848 -0.012848 -9.254708 -9.254708 -9.151269
 MP2: 0.034175 0.034175 -9.229308 -9.229308 -9.093345
 MV: -0.098575 -0.098575 -9.292459 -9.292459 -9.099011
every check passed
```
